# Sense-Amplifier Offset and the Signal Needed for Reliable Ferroelectric Reads: test program

```python
# Result under test: a sense amplifier with Gaussian input offset X (mean 0,
# standard deviation sigma = 5 mV) misreads a signal d when d + X < 0, so
# P(d) = Q(d/sigma), and P = 1e-9 requires d = 5.998 sigma, about 30 mV.
# Q is the upper tail of the standard normal law and phi its density.
# Example: ferroelectric capacitor (area A, remanent polarization Pr,
# linear capacitance per area c) read onto a floating bitline C_B.
# The reference is midway between the bitline levels of the two states.
import numpy as np
from scipy.constants import k as k_B, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, ndtr, ndtri

sigma = 5.0       # mV
target = 1e-9
design = 30.0     # mV


def Q(z):
    return 0.5 * erfc(z / np.sqrt(2))


def phi(z):
    return np.exp(-z * z / 2) / np.sqrt(2 * np.pi)


def error_by_quadrature(d):
    """Probability of an offset below -d, from the density in mV."""
    def density(x):
        return np.exp(-x*x / (2*sigma**2)) / (sigma*np.sqrt(2*np.pi))
    return quad(density, -d - 60, -d, epsabs=0, epsrel=1e-10, limit=200)[0]


# Required signal: quadrature and root search against the inverse normal law
z_req = -ndtri(target)
d_req = sigma * z_req
d_root = brentq(lambda d: np.log(error_by_quadrature(d) / target), 20, 40)
assert abs(d_root - d_req) < 1e-6
assert abs(error_by_quadrature(design) / Q(design / sigma) - 1) < 1e-7
assert 29.95 < d_root < 30.0

# Bounds on the tail, and the bracket that they give
z_low, z_high = 5.99, 6.0


def lower_bound(z):
    return phi(z) * (1/z - 1/z**3)


def upper_bound(z):
    return phi(z) * (1/z - 1/z**3 + 3/z**5)


for z in (2.0, 4.0, z_low, z_high):
    assert lower_bound(z) < error_by_quadrature(z * sigma) < upper_bound(z)
assert lower_bound(z_low) > target > upper_bound(z_high)

# Simulated decisions with random data at a signal where errors are common
rng = np.random.default_rng(7)
n = 1_000_000
d_test = 10.0
offset = rng.normal(0, sigma, n)
data = rng.choice([-1, 1], n)
p_sim = np.mean(np.sign(data * d_test + offset) != data)
p_either = np.mean((d_test + offset < 0) | (-d_test + offset > 0))
q_test = Q(d_test / sigma)
assert abs(p_sim - q_test) < 5 * np.sqrt(q_test / n)
assert abs(p_either - 2*q_test) < 5 * np.sqrt(2*q_test / n)

# Simulated rare errors at 30 mV: offsets drawn around -d and reweighted
x = rng.normal(-design, sigma, n)
weight = np.exp(((x + design)**2 - x**2) / (2 * sigma**2))
score = weight * (design + x < 0)
p_rare, se_rare = score.mean(), score.std() / np.sqrt(n)
assert abs(p_rare - Q(design / sigma)) < 5 * se_rare
assert se_rare < 0.01 * p_rare

# Ferroelectric cell, rough typical values for hafnium zirconium oxide
Pr = 0.15             # C/m2
eps_r = 30.0
thickness = 10e-9     # m
C_B = 100e-15         # F
V_plate = 2.0         # V
E_c = 1.0e8           # V/m
E_spread = 0.2e8      # V/m, spread of local coercive fields
E_break = 4.0e8       # V/m
c = epsilon_0 * eps_r / thickness


def area_for(d_mV):
    d = d_mV * 1e-3
    return d * C_B / (Pr - c * d)


def solve_bitline(switches, polarization, area):
    """Charge balance with gradual switching over local coercive fields."""
    def imbalance(v):
        field = (V_plate - v) / thickness
        fraction = ndtr((field - E_c) / E_spread) if switches else 0.0
        charge = area * (2*polarization*fraction + c*(V_plate - v))
        return (C_B * v - charge) / C_B
    return brentq(imbalance, 0, V_plate, xtol=1e-14)


A = area_for(design)
C_F = c * A
V1 = (C_F * V_plate + 2 * Pr * A) / (C_B + C_F)
V0 = C_F * V_plate / (C_B + C_F)
V_ref = (V1 + V0) / 2
V1_num = solve_bitline(True, Pr, A)
V0_num = solve_bitline(False, Pr, A)
assert abs(V1_num / V1 - 1) < 1e-4 and abs(V0_num / V0 - 1) < 1e-8
assert abs((V1_num - V0_num) / 2 * 1e3 - design) < 0.01
E_read = (V_plate - V1) / thickness
assert E_c < E_read < E_break

# Loss of switched polarization with the reference left unchanged
loss = 0.10
d_loss = design * (1 - 2 * loss)
d_loss_num = (solve_bitline(True, (1 - loss) * Pr, A) - V_ref) * 1e3
assert abs(d_loss_num - d_loss) < 0.01


# Spread of Pr between cells: average the error over the cell population,
# for complete switching and a reference fixed at the nominal midpoint.
# The floor and the limiting spread below hold only under these conditions:
# in a large capacitor the rising bitline leaves switching incomplete.
def error_with_spread(d, delta):
    def integrand(u):
        return phi(u) * ndtr(-(d + 2 * delta * d * u) / sigma)
    return quad(integrand, -14, 14, points=[-6, -5, -4, -3, 0],
                epsabs=0, epsrel=1e-9, limit=400)[0]


delta = 0.05
d_spread = z_req * sigma / np.sqrt(1 - (2 * delta * z_req)**2)
assert abs(error_with_spread(d_spread, delta) / target - 1) < 1e-5
p_spread = error_with_spread(design, delta)
delta_max = 1 / (2 * z_req)
delta_big = 0.10
p_floor = Q(1 / (2 * delta_big))
p_200, p_400 = (error_with_spread(d, delta_big) for d in (200.0, 400.0))
assert delta_big > delta_max and p_200 > p_400 > p_floor > target
assert p_400 / p_floor < 1.1

# Thermal noise: filtered resistor noise gives kT/C on each bitline
T = 358.0             # K
R = 1e4               # ohm, cancels from the result
corner = 1 / (2 * np.pi * R * C_B)
lorentz = quad(lambda s: 1 / (1 + s*s), 0, np.inf)[0]
assert abs(4*k_B*T*R*corner*lorentz / (k_B*T/C_B) - 1) < 1e-8
noise = np.sqrt(2 * k_B * T / C_B) * 1e3
extra_noise = z_req * (np.hypot(sigma, noise) - sigma)
assert extra_noise < 0.1

# Leakage through the film of the selected cell during sensing, for a rough
# high current density; off-current of unselected cells is not included
J_leak = 1.0          # A/m2
t_sense = 10e-9       # s
V_leak = J_leak * A * t_sense / C_B
assert V_leak * 1e3 < 1e-3 * design

mean_shift, sigma_scale = 1.0, 1.05
z_two = -ndtri(target / 2)

print(f"offset standard deviation: {sigma:.1f} mV")
print(f"target one-sided error: {target:.1e}")
print(f"required signal / sigma: {z_req:.4f}")
print(f"required signal, inverse normal law: {d_req:.3f} mV")
print(f"required signal, quadrature and root: {d_root:.3f} mV")
print(f"phi(5.99): {phi(z_low):.4e}")
print(f"lower bound on Q(5.99): {lower_bound(z_low):.4e}")
print(f"phi(6): {phi(z_high):.4e}")
print(f"lower bound on Q(6): {lower_bound(z_high):.4e}")
print(f"upper bound on Q(6): {upper_bound(z_high):.4e}")
print(f"error at 30 mV, quadrature: {error_by_quadrature(design):.4e}")
print(f"error at 30 mV, simulation: {p_rare:.3e} +- {se_rare:.1e}")
print(f"error at 10 mV, formula: {q_test:.5f}")
print(f"error at 10 mV, random data simulated: {p_sim:.5f}")
print(f"amplifiers failing either state, 10 mV: {p_either:.5f}")
print(f"signal if either-state failure is 1e-9: {sigma*z_two:.2f} mV")
print(f"error at 30 mV, adverse mean {mean_shift:.0f} mV: "
      f"{Q((design-mean_shift)/sigma):.2e}")
print(f"error at 30 mV, sigma times {sigma_scale:.2f}: "
      f"{Q(design/(sigma*sigma_scale)):.2e}")
print(f"remanent polarization (rough): {Pr*100:.0f} uC/cm2")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"bitline capacitance: {C_B*1e15:.0f} fF")
print(f"plate voltage: {V_plate:.1f} V")
print(f"linear capacitance per area: {c*100:.3f} uF/cm2")
print(f"minimum area for 30 mV: {A*1e12:.5f} um2")
print(f"side of square capacitor: {np.sqrt(A)*1e9:.0f} nm")
print(f"linear cell capacitance: {C_F*1e15:.3f} fF")
print(f"switched charge 2 Pr A: {2*Pr*A*1e15:.3f} fC")
print(f"bitline, switching cell, formula: {V1*1e3:.2f} mV")
print(f"bitline, switching cell, numerical: {V1_num*1e3:.2f} mV")
print(f"bitline, non-switching cell: {V0*1e3:.2f} mV")
print(f"midpoint reference: {V_ref*1e3:.2f} mV")
print(f"full window: {(V1-V0)*1e3:.2f} mV")
print(f"film field after switching: {E_read*1e-8:.2f} MV/cm")
print(f"mean coercive field (rough): {E_c*1e-8:.1f} MV/cm")
print(f"spread of coercive field: {E_spread*1e-8:.1f} MV/cm")
print(f"breakdown field (rough): {E_break*1e-8:.1f} MV/cm")
print(f"stored-1 signal after {loss:.0%} Pr loss: {d_loss_num:.2f} mV")
print(f"error after {loss:.0%} Pr loss: {Q(d_loss_num/sigma):.2e}")
print(f"error at 30 mV with {delta:.0%} Pr spread: {p_spread:.2e}")
print(f"required signal with {delta:.0%} Pr spread: {d_spread:.2f} mV")
print(f"area with {delta:.0%} Pr spread: {area_for(d_spread)*1e12:.5f} um2")
print(f"limiting Pr spread for target, complete switching: {delta_max*100:.2f} %")
print(f"error floor with {delta_big:.0%} Pr spread, complete switching: {p_floor:.2e}")
print(f"temperature of use: {T:.0f} K")
print(f"thermal noise of two bitlines: {noise:.3f} mV")
print(f"extra signal for thermal noise: {extra_noise:.3f} mV")
print(f"leakage density (rough, high): {J_leak*1e-4:.1e} A/cm2")
print(f"sensing time: {t_sense*1e9:.0f} ns")
print(f"bitline error from film leakage of selected cell: {V_leak*1e9:.2f} nV")
print("all assertions hold")
```

Output:

```
offset standard deviation: 5.0 mV
target one-sided error: 1.0e-09
required signal / sigma: 5.9978
required signal, inverse normal law: 29.989 mV
required signal, quadrature and root: 29.989 mV
phi(5.99): 6.4513e-09
lower bound on Q(5.99): 1.0470e-09
phi(6): 6.0759e-09
lower bound on Q(6): 9.8452e-10
upper bound on Q(6): 9.8686e-10
error at 30 mV, quadrature: 9.8659e-10
error at 30 mV, simulation: 9.889e-10 +- 2.6e-12
error at 10 mV, formula: 0.02275
error at 10 mV, random data simulated: 0.02280
amplifiers failing either state, 10 mV: 0.04557
signal if either-state failure is 1e-9: 30.55 mV
error at 30 mV, adverse mean 1 mV: 3.32e-09
error at 30 mV, sigma times 1.05: 5.51e-09
remanent polarization (rough): 15 uC/cm2
relative permittivity (rough): 30
film thickness: 10 nm
bitline capacitance: 100 fF
plate voltage: 2.0 V
linear capacitance per area: 2.656 uF/cm2
minimum area for 30 mV: 0.02011 um2
side of square capacitor: 142 nm
linear cell capacitance: 0.534 fF
switched charge 2 Pr A: 6.032 fC
bitline, switching cell, formula: 70.63 mV
bitline, switching cell, numerical: 70.62 mV
bitline, non-switching cell: 10.63 mV
midpoint reference: 40.63 mV
full window: 60.00 mV
film field after switching: 1.93 MV/cm
mean coercive field (rough): 1.0 MV/cm
spread of coercive field: 0.2 MV/cm
breakdown field (rough): 4.0 MV/cm
stored-1 signal after 10% Pr loss: 24.00 mV
error after 10% Pr loss: 7.93e-07
error at 30 mV with 5% Pr spread: 1.34e-07
required signal with 5% Pr spread: 37.48 mV
area with 5% Pr spread: 0.02515 um2
limiting Pr spread for target, complete switching: 8.34 %
error floor with 10% Pr spread, complete switching: 2.87e-07
temperature of use: 358 K
thermal noise of two bitlines: 0.314 mV
extra signal for thermal noise: 0.059 mV
leakage density (rough, high): 1.0e-04 A/cm2
sensing time: 10 ns
bitline error from film leakage of selected cell: 2.01 nV
all assertions hold
```
